# PTE, PTD and PTED Schemes in a Continuum: Order Analysis at MP2, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The free-energy functional, the three schemes and the equilibrium order analysis

A correlated solute in a polarisable continuum obeys a nonlinear Schrödinger equation, because the reaction field depends on the density it acts on. An MP2 code has to choose which density builds that field, and without an order analysis the choice is blind. Taking the correlated density of the isolated molecule looks like an improvement on Hartree–Fock, yet it loses the polarisation of the solute, an error that survives when correlation is switched off. Iterating the MP2 density to self-consistency costs repeated SCF, integral transformation and response steps, and changes the energy by a fourth-order term while third-order correlation is still missing. Reusing the cheap equilibrium recipe for a vertical process drops a term of second order, the order MP2 is meant to contain.

### 1. Conventions and the continuum

Atomic units and real spin orbitals are used. Indices $i,j,k,m$ label occupied and $a,b,c$ virtual spin orbitals of the reference determinant $\Phi$; $p,q$ label either, and $\langle pq\|rs\rangle$ is the antisymmetrised two-electron integral in physicists' order. $H_0$ is the Hamiltonian of the isolated solute at fixed nuclei. The solute is seen by the solvent through a vector of operators

$$\hat M = M_{\rm nuc} + \sum_{pq}\mu_{pq}\,p^\dagger q ,$$

where each $\mu_{pq}$ is a vector, real and symmetric in $p,q$, that includes the electron charge $-1$. The solvent is a linear, local dielectric: it answers $M=\langle\hat M\rangle$ with a field $q=RM$, and the solute feels the operator $q\cdot\hat M$. $R$ is assumed symmetric and negative definite. In a surface-charge model $M$ is the potential at the cavity surface points and $q$ the apparent charges; the algebra uses nothing but linearity, symmetry and sign of $R$.

The concrete model is a sphere of radius $a$ in a medium of permittivity $\varepsilon$, with all solute charge treated as lying inside. Let $C_{lm}$ be real spherical harmonics in Racah normalisation, $\sum_m C_{lm}(\hat r)C_{lm}(\hat r')=P_l(\cos\gamma)$, and let $M_{lm}$ be the moment of the charge with $r^lC_{lm}$. Near the boundary the $lm$ part of the potential is $(Mr^{-l-1}+Ar^{l})C_{lm}$ inside and $Br^{-l-1}C_{lm}$ outside. Continuity of the potential at $r=a$ gives $B=M+Aa^{2l+1}$. Continuity of the normal displacement, after multiplication by $a^{l+2}$, gives

$$(l+1)M-lAa^{2l+1}=\varepsilon(l+1)B=\varepsilon(l+1)\left(M+Aa^{2l+1}\right).$$

Collecting the terms in $A$,

$$A=R_lM,\qquad R_l=-\frac{(l+1)(\varepsilon-1)}{[(l+1)\varepsilon+l]\,a^{2l+1}}.\tag{1}$$

The solute interacts with the reaction potential $Ar^lC_{lm}$ with energy $AM$, so $A$ is the component of $q$, and $R$ is diagonal and negative for $\varepsilon>1$. The cases $l=0$ and $l=1$ are the Born and Onsager factors.

The reversible work of building the moments along the path $\xi M$, $0\le\xi\le1$, with the solvent in equilibrium is $\int_0^1(R\,\xi M)\cdot M\,d\xi=\tfrac12M^TRM$. Symmetry of $R$ makes $RM$ the gradient of this expression, so the work does not depend on the path. The free energy of a normalised state is

$$G[\Psi]=\langle H_0\rangle+\tfrac12M^TRM,\qquad M=\langle\Psi|\hat M|\Psi\rangle.\tag{2}$$

### 2. Stationarity and the solvated reference

Varying $\Psi$ in (2) gives $\delta(\tfrac12M^TRM)=(RM)\cdot\delta M$, again by symmetry of $R$, and $\delta M=2\langle\delta\Psi|\hat M|\Psi\rangle$ for real states. With a multiplier $E$ for the norm,

$$\left(H_0+q\cdot\hat M\right)\Psi=E\Psi,\qquad q=RM[\Psi].\tag{3}$$

The eigenvalue contains the full interaction $q\cdot M$, whereas (2) contains half of it, so $G=E-\tfrac12q\cdot M$. The term $-\tfrac12q\cdot M$ is positive, because $q\cdot M=M^TRM<0$, and is the work spent polarising the solvent.

Restrict $\Psi$ to a determinant and rotate the orbitals, $\phi_k\to\phi_k+\sum_cU_{ck}\phi_c$ and $\phi_c\to\phi_c-\sum_kU_{ck}\phi_k$. To first order $\Phi\to\Phi+\sum U_{ck}\Phi_k^c$ with $\Phi_k^c=c^\dagger k\,\Phi$, and

$$\delta G=2\sum_{ck}U_{ck}\langle\Phi_k^c|H_0+q_{\rm HF}\cdot\hat M|\Phi\rangle=2\sum_{ck}U_{ck}f_{ck},$$

$$f_{pq}=h_{pq}+q_{\rm HF}\cdot\mu_{pq}+\sum_m\langle pm\|qm\rangle,$$

where $q_{\rm HF}=RM_{\rm HF}$ and $M_{\rm HF}=\langle\Phi|\hat M|\Phi\rangle$. Define the linear Hamiltonian with the field frozen at this value,

$$H_{\rm PTE}=H_0+q_{\rm HF}\cdot\hat M .$$

The solvated HF condition $f_{ck}=0$ is the Brillouin condition $\langle\Phi_k^c|H_{\rm PTE}|\Phi\rangle=0$ for this Hamiltonian. It holds for a closed-shell restricted or an unrestricted determinant converged with its own reaction field. The reference is further assumed stable, nondegenerate and separated by a gap, with canonical orbitals $f_{pq}=\epsilon_p\delta_{pq}$. Its free energy is $G_{\rm HF}=\langle\Phi|H_{\rm PTE}|\Phi\rangle-\tfrac12q_{\rm HF}\cdot M_{\rm HF}$.

### 3. Two exact rewritings of the functional

Write $M=M_{\rm HF}+v$, where $v=\langle\hat N\rangle$ and $\hat N=\hat M-M_{\rm HF}$. Expanding the quadratic form with symmetric $R$,

$$\tfrac12M^TRM=\tfrac12q_{\rm HF}\cdot M_{\rm HF}+q_{\rm HF}\cdot v+\tfrac12v^TRv .$$

From the definition of $H_{\rm PTE}$, $\langle H_0\rangle=\langle H_{\rm PTE}\rangle-q_{\rm HF}\cdot M_{\rm HF}-q_{\rm HF}\cdot v$. The terms linear in $v$ cancel in the sum, and for any normalised $\Psi$

$$G[\Psi]=\langle H_{\rm PTE}\rangle-\tfrac12q_{\rm HF}\cdot M_{\rm HF}+\tfrac12v^TRv.\tag{4}$$

The nonlinearity is confined to a term quadratic in the departure of the moments from their HF values.

The second rewriting makes the field an independent variable. The function $q\cdot M-\tfrac12q^TR^{-1}q$ has Hessian $-R^{-1}$, which is positive definite, and gradient $M-R^{-1}q$, which vanishes at $q=RM$, where its value is $M^TRM-\tfrac12M^TRM$. Hence $\tfrac12M^TRM=\min_q[q\cdot M-\tfrac12q^TR^{-1}q]$. Inserting this in (2) and exchanging the two minimisations,

$$G=\min_qL(q),\qquad L(q)=E(q)-\tfrac12q^TR^{-1}q,\tag{5}$$

where $E(q)$ is the lowest eigenvalue of the linear Hamiltonian $H_0+q\cdot\hat M$. Form (5) needs an energy as a function of an external field and no wavefunction, so it extends to a nonvariational method by putting its energy in place of $E(q)$.

### 4. The schemes

The names stand for perturbation theory on the energy, on the density, and on both. The definitions adopted here are these.

PTE evaluates (5) at the HF field. Since $R^{-1}q_{\rm HF}=M_{\rm HF}$,

$$G_{\rm PTE}=L(q_{\rm HF})=G_{\rm HF}+E_{\rm corr}[H_{\rm PTE}].\tag{6}$$

It needs one solvated SCF and one ordinary correlated calculation with the solvated orbitals and orbital energies.

PTD uses the correlated energy and density of the isolated molecule, $E_{\rm vac}=E(0)$ and $M_{\rm vac}=\partial E/\partial q$ at $q=0$:

$$G_{\rm PTD}=E_{\rm vac}+\tfrac12M_{\rm vac}^TRM_{\rm vac}.\tag{7}$$

It is (5) with $E(q)$ cut after the linear term.

PTED makes $L$ stationary:

$$q=R\,\frac{\partial E}{\partial q},\qquad G_{\rm PTED}=L(q).\tag{8}$$

For full configuration interaction (FCI) the Hellmann–Feynman theorem turns $\partial E/\partial q$ into $\langle\hat M\rangle$, and (8) is (3). For MP2 the derivative is the moment of the orbital-relaxed density.

For a method that minimises the expectation value over a fixed space of states, bounds follow. Evaluating (4) on the ground state of $H_{\rm PTE}$, with shift $v$, gives $G\le G_{\rm PTE}+\tfrac12v^TRv\le G_{\rm PTE}$, the last step because $R$ is negative. Evaluating (2) on the vacuum ground state gives $G\le G_{\rm PTD}$. Neither bound carries over to MP2, which is not variational.

### 5. The error of PTE in closed form

Expand $E$ about $q_{\rm HF}$, assuming it is analytic there:

$$E(q_{\rm HF}+\delta q)=E(q_{\rm HF})+\delta q\cdot(M_{\rm HF}+v)+\tfrac12\delta q^T\chi\,\delta q+O(\delta q^3).$$

Here $v$ is the moment shift in the frozen HF field and $\chi=\partial^2E/\partial q\,\partial q$, which for a ground-state eigenvalue is negative semidefinite and is minus a polarisability matrix. The solvent term expands without remainder:

$$-\tfrac12q^TR^{-1}q=-\tfrac12q_{\rm HF}\cdot M_{\rm HF}-\delta q\cdot M_{\rm HF}-\tfrac12\delta q^TR^{-1}\delta q .$$

The terms $\pm\delta q\cdot M_{\rm HF}$ cancel, leaving

$$L-G_{\rm PTE}=\delta q\cdot v-\tfrac12\delta q^T\left(R^{-1}-\chi\right)\delta q+O(\delta q^3).$$

The gradient vanishes at $\delta q=(R^{-1}-\chi)^{-1}v$. Because $R^{-1}-\chi=(1-\chi R)R^{-1}$, the inverse is $R(1-\chi R)^{-1}$. At this point the quadratic term is $-\tfrac12\delta q\cdot v$, so

$$G-G_{\rm PTE}=\tfrac12v^TR(1-\chi R)^{-1}v+O(v^3).\tag{9}$$

The self-consistent shift of the moments is $v^{\rm sc}=R^{-1}\delta q$, that is

$$v^{\rm sc}=(1-\chi R)^{-1}v+O(v^2).\tag{10}$$

It solves $v^{\rm sc}=v+\chi Rv^{\rm sc}$: the correlation shift creates an extra field $Rv^{\rm sc}$, which polarises the solute further. The stationary point is a minimum when $\chi-R^{-1}$ is positive definite, which means that all eigenvalues of $\chi R$ lie below one. As an eigenvalue approaches one, (9) and (10) diverge and the expansion fails. The energy error (9) is quadratic in $v$, while the density error $v^{\rm sc}-v$ is linear.

### 6. Orders in the fluctuation potential

Let $F=\sum_p\epsilon_pp^\dagger p$ and $W=H_{\rm PTE}-F$. Subscripts $00$ denote values on $\Phi$. Introduce

$$H(\lambda)=\langle\Phi|H_{\rm PTE}|\Phi\rangle+(F-F_{00})+\lambda(W-W_{00})$$

in place of $H_{\rm PTE}$ in (4), and leave $\tfrac12v^TRv$ unscaled. At $\lambda=1$ this is the physical functional, and at $\lambda=0$ the determinant $\Phi$ is stationary with value $G_{\rm HF}$. Section 5 applies at each $\lambda$, with $v(\lambda)$ and $\chi(\lambda)$ belonging to the ground state of $H(\lambda)$.

Rayleigh–Schrödinger theory with intermediate normalisation gives $\Psi=\Phi+\lambda\Psi_1+\lambda^2\Psi_2+\dots$, the coefficient of an excited determinant $D$ in $\Psi_1$ being $-\langle D|W|\Phi\rangle/\Delta_D$, where $\Delta_D>0$ is its orbital-energy gap. $F$ is diagonal, so $\langle D|W|\Phi\rangle=\langle D|H_{\rm PTE}|\Phi\rangle$. This vanishes for singles by section 2 and for triples and higher because $H_{\rm PTE}$ has at most two-electron terms. Hence

$$\Psi_1=\tfrac14\sum t_{ij}^{ab}\,a^\dagger b^\dagger j\,i\,\Phi,\qquad t_{ij}^{ab}=-\frac{\langle ij\|ab\rangle}{\epsilon_a+\epsilon_b-\epsilon_i-\epsilon_j}.$$

The PTE energy series is the Møller–Plesset series with solvated orbitals: $E_2=\langle\Phi|W|\Psi_1\rangle=\tfrac14\sum t_{ij}^{ab}\langle ij\|ab\rangle$ and $E_3=\langle\Psi_1|W-W_{00}|\Psi_1\rangle$, with no first-order term because $W_{00}$ was subtracted.

For the moments, $\langle\Phi|\hat N|\Phi\rangle=0$, so the norm $1+\lambda^2\langle\Psi_1|\Psi_1\rangle+\dots$ changes $v$ two orders after its leading term:

$$v=2\lambda\langle\Phi|\hat N|\Psi_1\rangle+\lambda^2\left[\langle\Psi_1|\hat N|\Psi_1\rangle+2\langle\Phi|\hat N|\Psi_2\rangle\right]+O(\lambda^3).$$

A one-electron operator does not connect $\Phi$ with doubles, so $v_1=0$ and $v=\lambda^2v_2+O(\lambda^3)$.

The first term of $v_2$ comes from the normal-ordered form of $\hat N$, whose virtual block is $\sum\mu_{ab}a^\dagger b$ and whose occupied block is $-\sum\mu_{ij}\,j\,i^\dagger$; the mixed blocks change the excitation level and do not connect doubles with doubles. Annihilating $b$ in $\Psi_1$ can hit either particle, so $b\Psi_1=\tfrac12\sum_{ijc}t_{ij}^{bc}c^\dagger j\,i\,\Phi=\sum_{i<j,c}t_{ij}^{bc}c^\dagger j\,i\,\Phi$. These states are orthonormal, so $\langle a\Psi_1|b\Psi_1\rangle=\sum_{i<j,c}t_{ij}^{ac}t_{ij}^{bc}$, which is half the unrestricted sum. Filling a hole with $i^\dagger$ works the same way and carries the minus sign of the occupied block. Thus $\langle\Psi_1|\hat N|\Psi_1\rangle=v_{\rm un}=\sum P_{ij}\mu_{ij}+\sum P_{ab}\mu_{ab}$ with

$$P_{ab}=\tfrac12\sum_{ijc}t_{ij}^{ac}t_{ij}^{bc},\qquad P_{ij}=-\tfrac12\sum_{kab}t_{ik}^{ab}t_{jk}^{ab}.\tag{11}$$

The second term needs the singles of $\Psi_2$, with coefficients $-\langle\Phi_k^c|W|\Psi_1\rangle/(\epsilon_c-\epsilon_k)$. A single and a double are connected when they share the hole, the particle, or both.

Shared hole, $c\notin\{a,b\}$: with $|x\rangle=j\,k\,\Phi$ the double is $a^\dagger b^\dagger|x\rangle$ and the single is $c^\dagger j^\dagger|x\rangle$, since $j^\dagger j=1$ on $k\Phi$. The element is $\langle cj\|ab\rangle$.

Shared particle, $k\notin\{i,j\}$: with $|y\rangle=k\,j\,i\,\Phi$ the double is $c^\dagger b^\dagger k^\dagger|y\rangle$. The single is $c^\dagger i^\dagger j^\dagger|y\rangle$, because $\Phi=i^\dagger j^\dagger j\,i\,\Phi$ and $k$ passes two creators without net sign. The element is $\langle ij\|bk\rangle=-\langle ij\|kb\rangle$.

Both shared: the determinants differ by $b\to j$, the common orbitals are the occupied set without $k,j$ and with $c$, and the element is $f_{jb}+\langle cj\|cb\rangle-\langle kj\|kb\rangle$ with $f_{jb}=0$.

In the first two cases the shared index can stand in two positions, giving weight $2\times\tfrac14$. In the third the weight is $4\times\tfrac14$, and its two terms are those excluded above: $c$ in either particle position of the first sum and $k$ in either hole position of the second, each with weight $2\times\tfrac12$. The restrictions therefore drop, and $\langle\Phi_k^c|W|\Psi_1\rangle=\tfrac12X^0_{ck}$ with

$$X^0_{ck}=\sum_{jab}t_{kj}^{ab}\langle cj\|ab\rangle-\sum_{ijb}t_{ij}^{cb}\langle ij\|kb\rangle.\tag{12}$$

Since $\langle\Phi|\hat N|\Phi_k^c\rangle=\mu_{ck}$, the factor 2 cancels the $\tfrac12$:

$$v_2=v_{\rm un}+\sum_{ck}U^0_{ck}X^0_{ck},\qquad U^0_{ck}=-\frac{\mu_{ck}}{\epsilon_c-\epsilon_k}.\tag{13}$$

At $\lambda=0$ the second-order energy in $\delta q\cdot\hat N$ runs over singles and equals $-\sum(\delta q\cdot\mu_{ck})^2/(\epsilon_c-\epsilon_k)$. Setting this equal to $\tfrac12\delta q^T\chi_0\delta q$ gives the uncoupled response

$$\chi_0=2\sum_{ck}\mu_{ck}\,(U^0_{ck})^T,\qquad\chi(\lambda)=\chi_0+O(\lambda).\tag{14}$$

### 7. The equilibrium result

Inserting $v=\lambda^2v_2+O(\lambda^3)$ and (14) in (9), whose remainder $O(v^3)$ is $O(\lambda^6)$,

$$G(\lambda)-G_{\rm PTE}(\lambda)=c_4\lambda^4+O(\lambda^5),\qquad c_4=\tfrac12v_2^TR(1-\chi_0R)^{-1}v_2.\tag{15}$$

The self-consistent free energy is therefore $G_{\rm HF}+\lambda^2E_2+\lambda^3E_3+O(\lambda^4)$. PTE-MP2 is correct through second order in the fluctuation potential, and PTE-MP3 through third. No expansion in $R$ was made, so (15) is not limited to weak dielectrics, given the stability condition of section 5.

The order of the first error depends on the bookkeeping. The term $\tfrac12v^TRv$ is a solvent-mediated interaction among electrons and may be scaled with $\lambda$ too. Then $R\to\lambda R$ in (9), the factor $(1-\lambda\chi R)^{-1}$ is $1+O(\lambda)$, and the leading error is $c_5\lambda^5$ with $c_5=\tfrac12v_2^TRv_2$. Both scalings agree at $\lambda=1$ and leave second and third order untouched; the unscaled one is kept as the more severe.

The density does not share the property. With unscaled $R$, (10) gives $v^{\rm sc}=\lambda^2v_2^{\rm sc}+O(\lambda^3)$ with $v_2^{\rm sc}=(1-\chi_0R)^{-1}v_2$, which differs from the PTE value at second order.

The proof rests on $v_1=0$. If the reference violates the Brillouin condition for $H_{\rm PTE}$, as vacuum orbitals do in general, the elements $f_{ck}$ belong to $W$, $\Psi_1$ acquires singles, $v_1=2\sum U^0_{ck}f_{ck}$, and (9) gives an error $\tfrac12\lambda^2v_1^TR(1-\chi_0R)^{-1}v_1$ of second order.

## Part II. Relaxed densities, the PTD error, vertical processes and a worked example

The following is taken from Part I. $\hat M$ is the vector of solute moments with one-electron matrices $\mu_{pq}$, $q=RM$ the reaction field with $R$ symmetric and negative definite, and $G=\langle H_0\rangle+\tfrac12M^TRM$. Equivalently $G$ is the stationary value of $L(q)=E(q)-\tfrac12q^TR^{-1}q$, with $E(q)$ the energy in the fixed field $q$. PTE is $L(q_{\rm HF})=G_{\rm HF}+E_{\rm corr}$, PTD is $E_{\rm vac}+\tfrac12M_{\rm vac}^TRM_{\rm vac}$, and PTED is stationary $L$. With $v=\partial E/\partial q-M_{\rm HF}$ and $\chi=\partial^2E/\partial q\,\partial q$ at $q_{\rm HF}$, equation (9) reads $G-G_{\rm PTE}=\tfrac12v^TR(1-\chi R)^{-1}v$ to second order in $v$, and (10) reads $v^{\rm sc}=(1-\chi R)^{-1}v$. With $W\to\lambda W$, $v=\lambda^2v_2+\dots$, where $v_2=v_{\rm un}+\sum U^0X^0$ is built from $P$, $X^0$, $U^0$ of (11)–(13), $\chi_0$ is the uncoupled response (14), and the PTE error starts at $c_4\lambda^4$, equation (15).

For equilibrium solvation with a reference that satisfies the Brillouin condition, the PTE free energy agrees with the self-consistent one through third order in the fluctuation potential, so PTE-MP2 is correct through second order, although the density already differs at second order. What remains is the relaxed MP2 density and PTED-MP2, the error of PTD, the extra second-order term in vertical processes, and a numerical test on ammonia.
